# Effective-index change of a vectorial waveguide mode, and why it can exceed the material change: test program

```python
# Result under test: a small index change dn in region A of a waveguide shifts
# the effective index by Gamma*dn, with
#   Gamma = n * integral_A |E|^2 / integral Re(E x Z0 H*)_z = n_g0 * f_A / n,
# n_g0 = group index at frozen permittivity, f_A = electric-energy fraction.
# Gamma can exceed one. Lengths are in micrometres unless a name says otherwise.
# The mode solver uses a staggered grid with perfectly conducting outer walls;
# the wall x=0 is the mirror plane of the quasi-TE ridge mode.
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigs
from scipy.optimize import brentq
from scipy import constants as sc

WAVELENGTH = 1.55
K0 = 2*np.pi/WAVELENGTH
N_SI, N_OX = 3.48, 1.444            # rough typical indices
HALF_WIDTH, HEIGHT, SLAB = 0.20, 0.30, 0.10


def solve_mode(eps_cells, h, k0=K0):
    """Highest-index mode; eps_cells is (nx,ny), or (3,nx,ny) if anisotropic."""
    is_real = np.isrealobj(eps_cells)
    nx, ny = eps_cells.shape[-2:]
    eps3 = np.broadcast_to(eps_cells, (3, nx, ny))
    diff = lambda n: sp.diags([1.0, -1.0], [0, -1], shape=(n, n-1))
    mean = lambda n: sp.diags([0.5, 0.5], [0, 1], shape=(n-1, n))
    eye = sp.identity
    grad = sp.vstack([sp.kron(diff(nx), eye(ny-1)),
                      sp.kron(eye(nx-1), diff(ny))]).tocsr()/h
    curl = sp.hstack([-sp.kron(eye(nx), diff(ny)),
                      sp.kron(diff(nx), eye(ny))]).tocsr()/h
    avg = [sp.kron(eye(nx), mean(ny)).tocsr(),
           sp.kron(mean(nx), eye(ny)).tocsr(),
           sp.kron(mean(nx), mean(ny)).tocsr()]
    ex, ey, ez = [avg[i] @ eps3[i].ravel() for i in range(3)]
    et = np.concatenate([ex, ey])
    matrix = (sp.diags(k0**2*et) - curl.T @ curl
              - grad @ sp.diags(1/ez) @ grad.T @ sp.diags(et)).tocsc()
    val, vec = eigs(matrix, k=1, sigma=(3.2*k0)**2, v0=np.ones(len(et)))
    val, e = val[0], vec[:, 0]
    if not is_real:
        return SimpleNamespace(neff=np.sqrt(val)/k0)
    e = (e/e[np.argmax(abs(e))]).real
    beta = np.sqrt(val.real)
    hz = curl @ e/k0
    ht = (k0*et*e - curl.T @ hz)/beta       # (Hy, -Hx), scaled by Z0
    e_long = -(grad.T @ ht)/(k0*ez)         # signed Ez amplitude, in quadrature with Et
    flux = e @ ht
    m = len(ex)
    parts = [e[:m]**2, e[m:]**2, e_long**2]
    weight = np.array([(avg[i].T @ parts[i]).reshape(nx, ny)
                       for i in range(3)])/flux
    power = (avg[0].T @ (e[:m]*ht[:m]) + avg[1].T @ (e[m:]*ht[m:]))/flux
    return SimpleNamespace(
        neff=beta/k0, weight=weight, power=power.reshape(nx, ny),
        electric=(et @ e**2 + ez @ e_long**2)/flux,
        magnetic=(ht @ ht + hz @ hz)/flux)


def silicon_mask(h, half_width=HALF_WIDTH, xmax=1.0, pad=0.5):
    nx, ny = round(xmax/h), round((HEIGHT + 2*pad)/h)
    x = (np.arange(nx) + 0.5)[:, None]*h
    y = (np.arange(ny) + 0.5)[None, :]*h - pad
    return (y > 0) & ((y < SLAB) | ((y < HEIGHT) & (x < half_width)))


def permittivity(mask, n_si=N_SI):
    return np.where(mask, n_si**2, N_OX**2)


def column_fill(x1, x2, h, nx):
    left = np.arange(nx)*h
    return np.clip(np.minimum(x2, left+h) - np.maximum(x1, left), 0, h)/h


def slab_te(n1, n2, a):
    """TE0 of a symmetric slab: n_eff, kappa*a and the closed-form Gamma."""
    na2 = n1**2 - n2**2
    v = K0*a*np.sqrt(na2)
    f = lambda u: u*np.sin(u) - np.sqrt(max(v*v-u*u, 0))*np.cos(u)
    u = brentq(f, 0, min(v, np.pi/2), xtol=1e-15, rtol=1e-14)
    s = (u/(K0*a))**2
    neff, ka = np.sqrt(n1**2-s), np.sqrt(v*v-u*u)
    return neff, ka, n1/neff*(1 - s/(na2*(1+ka)))


def close(a, b, rel):
    assert abs(a-b) <= rel*abs(b), (a, b, rel)


def show(label, value, unit="", fmt=".5f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Slab: closed form and sufficient condition against numerical slopes.
slopes, guaranteed = [], 0
for n1 in (3.48, 2.0, 1.6):
    for a in (0.05, 0.11, 0.15, 0.4, 1.0, 3.0, 6.0):
        d = 1e-4
        slope = (slab_te(n1+d, N_OX, a)[0] - slab_te(n1-d, N_OX, a)[0])/(2*d)
        _, ka, gamma = slab_te(n1, N_OX, a)
        close(gamma, slope, 1e-6)
        slopes.append(slope)
        if 1+ka >= 2*n1**2/(n1**2-N_OX**2):
            guaranteed += 1
            assert slope > 1
assert guaranteed >= 3 and min(slopes) < 1 < max(slopes)
film_neff, film_ka, film_gamma = slab_te(N_SI, N_OX, HEIGHT/2)

# Vector solver against the analytic slab.
film_errors = []
for h in (0.02, 0.01):
    film = solve_mode(permittivity(silicon_mask(h, 10.0, xmax=0.2)), h)
    film_errors.append(abs(film.neff - film_neff))
assert film_errors[0] < 0.02 and film_errors[1] < 0.5*film_errors[0]

# Ridge mode on three meshes.
meshes = (0.02, 0.01, 0.02/3)
masks = [silicon_mask(h) for h in meshes]
modes = [solve_mode(permittivity(m), h) for m, h in zip(masks, meshes)]
gammas = [N_SI*mode.weight[:, m].sum() for mode, m in zip(modes, masks)]
assert min(gammas) > 1
assert abs(gammas[2]-gammas[1]) < 0.01

# Repeated eigenvalue solutions on the coarse mesh test the overlap formula.
h, mask, mode, gamma = meshes[0], masks[0], modes[0], gammas[0]
eps = permittivity(mask)
d = 1e-3
slope_direct = (solve_mode(permittivity(mask, N_SI+d), h).neff
                - solve_mode(permittivity(mask, N_SI-d), h).neff)/(2*d)
close(gamma, slope_direct, 1e-4)
for i in range(3):
    shift = np.zeros((3,)+mask.shape)
    shift[i] = d*mask
    direct = (solve_mode(eps+shift, h).neff
              - solve_mode(eps-shift, h).neff)/(2*d)
    close(mode.weight[i][mask].sum()/2, direct, 1e-3)
lossy = solve_mode(permittivity(mask, N_SI+1e-4j), h)
close(lossy.neff.imag/1e-4, gamma, 1e-4)

# Frozen and dispersive group indices; energy balance.
SI_DISPERSION = 0.12                # rough omega*dn/domega of silicon
def group_index(dispersion):
    kn = [K0*(1+t)*solve_mode(permittivity(mask, N_SI+t*dispersion), h,
                            K0*(1+t)).neff for t in (d, -d)]
    return (kn[0]-kn[1])/(2*d*K0)
ng_frozen, ng_full = group_index(0.0), group_index(SI_DISPERSION)
close(mode.electric, mode.magnetic, 1e-6)
energy_fraction = N_SI**2*mode.weight[:, mask].sum()/mode.electric
close(ng_frozen*energy_fraction/N_SI, slope_direct, 1e-4)
close(ng_full, ng_frozen + gamma*SI_DISPERSION, 1e-4)

# Second-order error of a local change, and failure for a displaced sidewall.
local = mask*column_fill(0, 0.08, h, mask.shape[0])[:, None]
local_errors, local_relative = [], []
for de in (0.7, 0.07):
    first = de*(mode.weight.sum(0)*local).sum()/2
    err = abs(solve_mode(eps+de*local, h).neff - mode.neff - first)
    local_errors.append(err)
    local_relative.append(err/first)
assert local_errors[1] < 0.03*local_errors[0]
wide = permittivity(silicon_mask(h, HALF_WIDTH+h))
wall_ratio = (((wide-eps)*mode.weight.sum(0)).sum()/2
              / (solve_mode(wide, h).neff-mode.neff))
assert wall_ratio > 1.5
big_mask = silicon_mask(h, xmax=1.2, pad=0.6)
big = solve_mode(permittivity(big_mask), h)
box_shift = N_SI*big.weight[:, big_mask].sum() - gamma
assert abs(box_shift) < 1e-3

# Depletion modulator, SI units; all material values are rough typical values.
q, eps_s, temp = sc.e, 11.7*sc.epsilon_0, 300.0
doping, bias, ni = 5e23, 2.0, 1e16
vt = sc.k*temp/q
v_built = 2*vt*np.log(doping/ni)
depth = lambda volts: np.sqrt(eps_s*volts/(q*doping))     # each side
xd0, xdv = depth(v_built), depth(v_built+bias)
assert xdv*1e6 < HALF_WIDTH
lam = WAVELENGTH*1e-6
omega = 2*np.pi*sc.c/lam
masses = np.array([0.26, 0.39])*sc.m_e                    # electron, hole
mobility = np.array([0.04, 0.02])                         # m^2/(V s)
dn_e, dn_h = dn = q**2*doping/(2*N_SI*sc.epsilon_0*masses*omega**2)
absorption = 2*omega/sc.c*dn*q/(masses*mobility*omega)    # 1/m


def columns(mode, mask):
    return N_SI*(mode.weight.sum(0)*mask).sum(1)


def modulation(mode, mask, h):
    fill = column_fill(xd0*1e6, xdv*1e6, h, mask.shape[0])
    return (columns(mode, mask)*fill).sum()*dn.mean()


dneff = [modulation(mo, ma, hh) for mo, ma, hh in zip(modes, masks, meshes)]
sweep = column_fill(xd0*1e6, xdv*1e6, h, mask.shape[0])[:, None]*mask
full = np.concatenate([eps[::-1], eps])
changed = np.concatenate([(eps + sweep*((N_SI+dn_h)**2-N_SI**2))[::-1],
                          eps + sweep*((N_SI+dn_e)**2-N_SI**2)])
base_full = solve_mode(full, h).neff
close(base_full, mode.neff, 1e-7)
dneff_direct = solve_mode(changed, h).neff - base_full
close(dneff[0], dneff_direct, 3e-3)

# Sizes of neglected effects, from the finest mesh.
hf, mf, fine, gf = meshes[2], masks[2], modes[2], gammas[2]
col = columns(fine, mf)
xc = (np.arange(len(col))+0.5)*hf*1e-6
field = lambda xd: q*doping*np.clip(xd-xc, 0, None)/eps_s
chi3 = 2e-19                                               # m^2/V^2
kerr = (col*3*chi3*(field(xdv)**2-field(xd0)**2)/(2*N_SI)).sum()
loss = ((col*(1-column_fill(0, xd0*1e6, hf, len(col)))).sum()
        * absorption.mean()*10/np.log(10)/100)
dndt = 1.8e-4
peak = q*doping*xdv/eps_s
breakdown = 4e7/(1-np.log10(doping/2/1e22)/3)              # empirical, V/m
assert peak < breakdown
tunnel = (4*np.sqrt(2*0.2*sc.m_e)*(1.12*q)**1.5/(3*sc.hbar*q*peak))
debye = np.sqrt(eps_s*vt/(q*doping))
sweep_corr = ((depth(v_built+bias-2*vt)-depth(v_built-2*vt))/(xdv-xd0)-1)
nc = 2*(2*np.pi*1.08*sc.m_e*sc.k*temp/sc.h**2)**1.5
length_pi = lam/(2*dneff[2])

show("Wavelength", WAVELENGTH*1e3, "nm", ".0f")
print(f"Indices, silicon and silica: {N_SI}, {N_OX}")
print("Ridge width, height, side slab: "
      f"{2e3*HALF_WIDTH:.0f}, {1e3*HEIGHT:.0f}, {1e3*SLAB:.0f} nm")
show("300 nm film, analytic TE n_eff", film_neff)
show("300 nm film, Gamma", film_gamma)
show("300 nm film, 1+kappa*a", 1+film_ka)
show("Sufficient threshold for 1+kappa*a", 2*N_SI**2/(N_SI**2-N_OX**2))
show("220 nm film, Gamma", slab_te(N_SI, N_OX, 0.11)[2])
print("Film solver error in n_eff, 20 and 10 nm mesh: "
      f"{film_errors[0]:.2e}, {film_errors[1]:.2e}")
for hh, mo, g in zip(meshes, modes, gammas):
    print(f"Ridge, mesh {1e3*hh:.2f} nm: n_eff {mo.neff:.5f}, Gamma {g:.5f}")
show("Gamma shift, last mesh refinement", gammas[2]-gammas[1], "", ".2e")
show("Gamma shift, larger box (20 nm mesh)", box_shift, "", ".2e")
show("Direct slope dn_eff/dn (20 nm mesh)", slope_direct)
show("Frozen group index (20 nm mesh)", ng_frozen)
show("Electric-energy fraction in silicon (20 nm mesh)", energy_fraction)
show("Assumed silicon omega*dn/domega", SI_DISPERSION, "", ".2f")
show("Dispersive group index (20 nm mesh)", ng_full)
show("Power fraction in silicon (finest mesh)", fine.power[mf].sum())
show("Share of Ez in Gamma (finest mesh)",
     fine.weight[2][mf].sum()/fine.weight[:, mf].sum())
print("Local change, relative error at d_epsilon 0.7 and 0.07: "
      f"{local_relative[0]:.2e}, {local_relative[1]:.2e}")
show("Moved sidewall, first-order/direct shift", wall_ratio, "", ".2f")
show("Doping on each side", doping*1e-6, "cm^-3", ".1e")
show("Reverse bias", bias, "V", ".1f")
show("Built-in voltage", v_built, "V", ".3f")
print(f"Depletion depth per side, 0 V and bias: {xd0*1e9:.2f}, "
      f"{xdv*1e9:.2f} nm")
print(f"Drude index rise on removing electrons, holes: {dn_e:.3e}, {dn_h:.3e}")
show("Modulator dn_eff, finest mesh", dneff[2], "", ".4e")
show("Modulator dn_eff, last mesh shift", dneff[2]-dneff[1], "", ".1e")
print("Modulator dn_eff, 20 nm mesh, formula and direct: "
      f"{dneff[0]:.6e}, {dneff_direct:.6e}")
show("Length for pi phase shift", length_pi*1e3, "mm", ".2f")
show("Voltage-length product", bias*length_pi*100, "V cm", ".2f")
show("Neglected dc Kerr dn_eff", kerr, "", ".2e")
show("Kerr/carrier index shift", kerr/dneff[2], "", ".3f")
show("Drude free-carrier loss at 0 V", loss, "dB/cm", ".2f")
show("Thermal dn_eff/dT, silicon only", gf*dndt, "1/K", ".2e")
show("Warming that mimics the signal", dneff[2]/(gf*dndt), "K", ".3f")
show("Debye length at depletion edge", debye*1e9, "nm", ".2f")
show("Sweep change from 2kT/q correction", 100*sweep_corr, "%", ".2f")
show("Peak junction field", peak*1e-8, "MV/cm", ".3f")
show("Rough breakdown field", breakdown*1e-8, "MV/cm", ".2f")
show("Tunnelling exponent at peak field, direct-gap formula", tunnel, "", ".1f")
show("Doping/conduction-band density of states", doping/nc, "", ".4f")
print("every check passed")
```

It prints:

```
Wavelength: 1550 nm
Indices, silicon and silica: 3.48, 1.444
Ridge width, height, side slab: 400, 300, 100 nm
300 nm film, analytic TE n_eff: 3.05324
300 nm film, Gamma: 1.01951
300 nm film, 1+kappa*a: 2.63577
Sufficient threshold for 1+kappa*a: 2.41598
220 nm film, Gamma: 0.98935
Film solver error in n_eff, 20 and 10 nm mesh: 1.63e-03, 4.15e-04
Ridge, mesh 20.00 nm: n_eff 2.63827, Gamma 1.03500
Ridge, mesh 10.00 nm: n_eff 2.63803, Gamma 1.03539
Ridge, mesh 6.67 nm: n_eff 2.63790, Gamma 1.03543
Gamma shift, last mesh refinement: 4.01e-05
Gamma shift, larger box (20 nm mesh): -1.43e-04
Direct slope dn_eff/dn (20 nm mesh): 1.03500
Frozen group index (20 nm mesh): 3.86583
Electric-energy fraction in silicon (20 nm mesh): 0.93170
Assumed silicon omega*dn/domega: 0.12
Dispersive group index (20 nm mesh): 3.99003
Power fraction in silicon (finest mesh): 0.80984
Share of Ez in Gamma (finest mesh): 0.15276
Local change, relative error at d_epsilon 0.7 and 0.07: 4.66e-03, 4.79e-04
Moved sidewall, first-order/direct shift: 1.96
Doping on each side: 5.0e+17 cm^-3
Reverse bias: 2.0 V
Built-in voltage: 0.917 V
Depletion depth per side, 0 V and bias: 34.43, 61.41 nm
Drude index rise on removing electrons, holes: 5.954e-04, 3.970e-04
Modulator dn_eff, finest mesh: 7.5557e-05
Modulator dn_eff, last mesh shift: -3.1e-08
Modulator dn_eff, 20 nm mesh, formula and direct: 7.569984e-05, 7.569480e-05
Length for pi phase shift: 10.26 mm
Voltage-length product: 2.05 V cm
Neglected dc Kerr dn_eff: 1.94e-05
Kerr/carrier index shift: 0.257
Drude free-carrier loss at 0 V: 2.29 dB/cm
Thermal dn_eff/dT, silicon only: 1.86e-04 1/K
Warming that mimics the signal: 0.405 K
Debye length at depletion edge: 5.78 nm
Sweep change from 2kT/q correction: 1.62 %
Peak junction field: 0.475 MV/cm
Rough breakdown field: 0.75 MV/cm
Tunnelling exponent at peak field, direct-gap formula: 76.2
Doping/conduction-band density of states: 0.0178
every check passed
```
